# Classical mobility of a surface channel with diffuse reflection: verification in Python

```python
"""Classical surface-channel mobility with diffuse reflection, potential U = F z.

Result under test: mobility / bulk mobility = R(alpha)
    R = 1 - exp(alpha^2) erfc(alpha),  alpha = sqrt(2 m k T) / (F tau),
with strong-field limit mobility = mean thermal speed / surface field.
m: mass, T: temperature, tau: bulk relaxation time, F = q E_s: force towards
the surface at z = 0.  Carriers are nondegenerate and tau is constant.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erfcx


def reduction(alpha):
    return 1.0 - erfcx(alpha)


def added_rates(alpha):
    """Estimate that adds the bulk rate and the surface collision rate."""
    return 1.0 / (1.0 + 1.0 / (np.sqrt(np.pi) * alpha))


# --- The proposed distribution obeys the kinetic equation and boundary ---
z, v, F, m, tau = sp.symbols("z v F m tau", real=True)
launch_age = m / F * (sp.sqrt(v**2 + 2 * F * z / m) - v)
h = 1 - sp.exp(-launch_age / tau)
residual = v * sp.diff(h, z) - F / m * sp.diff(h, v) - (1 - h) / tau
for zz, vv in [(0.4, 0.7), (1.3, -0.8), (0.2, -1.5)]:
    point = {z: zz, v: vv, F: 1.7, m: 0.6, tau: 0.9}
    assert abs(float(residual.subs(point))) < 1e-12
boundary_point = {z: 0, v: 0.7, F: 1.7, m: 0.6, tau: 0.9}
assert abs(float(h.subs(boundary_point))) < 1e-12

# --- Phase-space average in the original variables ---
# Speed unit sqrt(2kT/m); height F z/(kT) = y^2; equilibrium weight
# exp(-v^2 - y^2) 2 y.  Time unit sqrt(2mkT)/F, so age/tau = alpha * age.
nodes, weights = np.polynomial.legendre.leggauss(300)
half = 3.5 * (nodes + 1.0)
half_w = 3.5 * weights
vel = np.concatenate([-half[::-1], half])[:, None]
vel_w = np.concatenate([half_w[::-1], half_w])[:, None]
y = half[None, :]
phase_w = vel_w * half_w[None, :] * 2 * y * np.exp(-vel**2 - y**2)
phase_w = phase_w / phase_w.sum()
age = np.sqrt(vel**2 + y**2) - vel


def reduction_by_quadrature(alpha):
    return float(np.sum(phase_w * -np.expm1(-alpha * age)))


quadrature_error = 0.0
for a in [0.03, 0.1, 0.3, 1.0, 3.0, 10.0]:
    error = abs(reduction_by_quadrature(a) - reduction(a))
    quadrature_error = max(quadrature_error, error)
assert quadrature_error < 1e-5

mean_age = float(np.sum(phase_w * age))
assert abs(mean_age - 2 / np.sqrt(np.pi)) < 1e-5

a = 0.02
strong_series = 2*a/np.sqrt(np.pi) - a**2 + 4*a**3/(3*np.sqrt(np.pi))
assert abs(reduction_by_quadrature(a) - strong_series) < 5e-7
a = 20.0
weak_series = 1 - 1/(np.sqrt(np.pi)*a) + 1/(2*np.sqrt(np.pi)*a**3)
assert abs(reduction_by_quadrature(a) - weak_series) < 1e-5

# Bound by the asymptote, and the sign and limit of the added-rates error
for a in np.logspace(-3, 1, 25):
    exact_average = reduction_by_quadrature(a)
    assert exact_average < 2 * a / np.sqrt(np.pi)
    assert added_rates(a) > exact_average
overestimate = added_rates(1e-4) / reduction_by_quadrature(1e-4)
assert abs(overestimate - np.pi / 2) < 1e-3


# --- Event-by-event simulation: bulk collisions redraw the z velocity ---
def simulate(alpha, diffuse, seed, particles=20000, events=500, discard=100):
    """Unit force, mass and x acceleration; thermal speed sqrt(2kT/m) = 1.

    The random x velocity after a collision averages to zero and is omitted;
    drift is the velocity gained from the driving field.
    Returns mobility ratio, its standard error, surface hits per unit time.
    """
    rng = np.random.default_rng(seed)
    bulk_time = 1.0 / alpha
    height = rng.exponential(0.5, particles)
    speed_z = rng.normal(0, np.sqrt(0.5), particles)
    drift = np.zeros(particles)
    path = np.zeros(particles)
    duration = np.zeros(particles)
    hits = 0
    for event in range(events):
        to_surface = speed_z + np.sqrt(speed_z**2 + 2 * height)
        to_bulk = rng.exponential(bulk_time, particles)
        surface = to_surface < to_bulk
        step = np.where(surface, to_surface, to_bulk)
        if event >= discard:
            path += drift * step + step**2 / 2
            duration += step
            hits += int(surface.sum())
        height = height + speed_z * step - step**2 / 2
        height = np.where(surface, 0.0, np.maximum(height, 0.0))
        arrival = speed_z - step
        thermal = rng.normal(0, np.sqrt(0.5), particles)
        if diffuse:
            emitted = np.sqrt(rng.exponential(1.0, particles))
            drift = np.zeros(particles)
        else:
            emitted = -arrival
            drift = np.where(surface, drift + step, 0.0)
        speed_z = np.where(surface, emitted, thermal)
    mean_drift = path.sum() / duration.sum()
    spread = np.std(path - mean_drift * duration)
    sigma = spread / np.sqrt(particles) / duration.mean()
    return (mean_drift / bulk_time, sigma / bulk_time,
            hits / duration.sum())


simulation_rows = []
for a, seed in [(0.3, 11), (1.0, 12)]:
    ratio, sigma, hit_rate = simulate(a, True, seed)
    assert sigma < 0.003
    assert abs(ratio - reduction(a)) < 5 * sigma
    # Surface collision rate F/sqrt(2 pi m k T) is 1/sqrt(pi) in these units
    assert abs(hit_rate * np.sqrt(np.pi) - 1) < 0.01
    simulation_rows.append((a, ratio, sigma, hit_rate))
specular_ratio, specular_sigma, _ = simulate(1.0, False, 13)
assert specular_sigma < 0.003
assert abs(specular_ratio - 1) < 5 * specular_sigma

# --- Worked example, SI units inside ---
q, k_B, hbar = const.e, const.k, const.hbar
mass_ratio, temperature, bulk_tau = 0.3, 300.0, 1e-12
mass = mass_ratio * const.m_e
kT = k_B * temperature
bulk_mobility = q * bulk_tau / mass
mean_speed = np.sqrt(8 * kT / (np.pi * mass))

# Mean speed from the Maxwell distribution itself
norm = quad(lambda s: s**2 * np.exp(-s**2), 0, np.inf)[0]
first = quad(lambda s: s**3 * np.exp(-s**2), 0, np.inf)[0]
speed_from_average = np.sqrt(2 * kT / mass) * first / norm
assert abs(speed_from_average / mean_speed - 1) < 1e-8

# Strong-field mobility in SI units, for two long relaxation times
for long_tau in [1e-9, 3e-9]:
    test_field = 1e6
    a = np.sqrt(2 * mass * kT) / (q * test_field * long_tau)
    mobility = q * long_tau / mass * reduction_by_quadrature(a)
    assert abs(mobility * test_field / speed_from_average - 1) < 5e-4

print(f"mass = {mass_ratio:.1f} electron masses")
print(f"temperature = {temperature:.0f} K")
print(f"bulk relaxation time = {bulk_tau*1e12:.1f} ps")
print(f"thermal energy kT = {kT/q*1e3:.2f} meV")
print(f"bulk mobility = {bulk_mobility*1e4:.0f} cm^2/(V s)")
print(f"mean thermal speed = {mean_speed*100:.3e} cm/s")
print(f"hbar/(tau kT) = {hbar/(bulk_tau*kT):.4f} (no unit)")
for field in [1e5, 3e5, 1e6, 3e6]:
    force = q * field
    a = np.sqrt(2 * mass * kT) / (force * bulk_tau)
    R = reduction(a)
    quantum = (hbar**2 * force**2 / (2 * mass))**(1 / 3) / kT
    assert abs(quantum / (hbar/(a*bulk_tau*kT))**(2/3) - 1) < 1e-10
    print(f"surface field = {field/1e5:.0f} kV/cm:")
    print(f"  layer thickness kT/F = {kT/force*1e9:.2f} nm")
    print(f"  alpha = {a:.4f}, R = {R:.4f} (no unit)")
    print(f"  mobility = {bulk_mobility*R*1e4:.0f} cm^2/(V s)")
    print(f"  asymptote = {mean_speed/field*1e4:.0f} cm^2/(V s)")
    print(f"  asymptote/mobility = "
          f"{mean_speed/field/(bulk_mobility*R):.3f} (no unit)")
    print(f"  added-rates R = {added_rates(a):.4f} (no unit)")
    print(f"  quantum energy scale/kT = {quantum:.3f} (no unit)")
print(f"largest quadrature difference in R = {quadrature_error:.1e}")
print(f"mean age * F/sqrt(2mkT) = {mean_age:.5f} (no unit)")
print(f"added-rates/true R at alpha=1e-4: {overestimate:.4f}")
for a, ratio, sigma, hit_rate in simulation_rows:
    print(f"simulation alpha={a:.1f}: R = {ratio:.4f} +- {sigma:.4f}, "
          f"formula {reduction(a):.4f}")
    print(f"  surface rate/[F/sqrt(2 pi m kT)] = "
          f"{hit_rate*np.sqrt(np.pi):.4f}")
print(f"specular simulation alpha=1.0: R = {specular_ratio:.4f} "
      f"+- {specular_sigma:.4f}")
print("verified")
```

Running it gives:

```
mass = 0.3 electron masses
temperature = 300 K
bulk relaxation time = 1.0 ps
thermal energy kT = 25.85 meV
bulk mobility = 5863 cm^2/(V s)
mean thermal speed = 1.965e+07 cm/s
hbar/(tau kT) = 0.0255 (no unit)
surface field = 1 kV/cm:
  layer thickness kT/F = 258.52 nm
  alpha = 2.9697, R = 0.8193 (no unit)
  mobility = 4804 cm^2/(V s)
  asymptote = 19646 cm^2/(V s)
  asymptote/mobility = 4.090 (no unit)
  added-rates R = 0.8403 (no unit)
  quantum energy scale/kT = 0.042 (no unit)
surface field = 3 kV/cm:
  layer thickness kT/F = 86.17 nm
  alpha = 0.9899, R = 0.5696 (no unit)
  mobility = 3340 cm^2/(V s)
  asymptote = 6549 cm^2/(V s)
  asymptote/mobility = 1.961 (no unit)
  added-rates R = 0.6370 (no unit)
  quantum energy scale/kT = 0.087 (no unit)
surface field = 10 kV/cm:
  layer thickness kT/F = 25.85 nm
  alpha = 0.2970, R = 0.2633 (no unit)
  mobility = 1544 cm^2/(V s)
  asymptote = 1965 cm^2/(V s)
  asymptote/mobility = 1.273 (no unit)
  added-rates R = 0.3448 (no unit)
  quantum energy scale/kT = 0.194 (no unit)
surface field = 30 kV/cm:
  layer thickness kT/F = 8.62 nm
  alpha = 0.0990, R = 0.1026 (no unit)
  mobility = 601 cm^2/(V s)
  asymptote = 655 cm^2/(V s)
  asymptote/mobility = 1.089 (no unit)
  added-rates R = 0.1493 (no unit)
  quantum energy scale/kT = 0.404 (no unit)
largest quadrature difference in R = 1.5e-15
mean age * F/sqrt(2mkT) = 1.12838 (no unit)
added-rates/true R at alpha=1e-4: 1.5707
simulation alpha=0.3: R = 0.2653 +- 0.0001, formula 0.2654
  surface rate/[F/sqrt(2 pi m kT)] = 1.0002
simulation alpha=1.0: R = 0.5725 +- 0.0002, formula 0.5724
  surface rate/[F/sqrt(2 pi m kT)] = 1.0001
specular simulation alpha=1.0: R = 0.9997 +- 0.0006
verified
```
